**Indium rate conversion between InAs(001) and GaAs(001)**

A beam that grows relaxed InAs at a rate R_I supplies R_G = R_I (a_GaAs/a_InAs)² in GaAs site units, where a_GaAs and a_InAs are the cubic lattice constants. For R_I = 0.50 ML/s the output gives R_G = 0.4354 ML/s. The program builds both crystals explicitly and asserts that the counted site densities, the layer spacing and the flux agree with the formulas. It also asserts that the height of a strained cell does not affect the rate in monolayers. With a gallium rate of 1.50 ML/s, the indium fraction is 0.225 after conversion and 0.250 without it. Further assertions compare the effusion formula with an integral over the Maxwell distribution, and the segregation profile with a layer-by-layer balance. The remaining output sizes cell drift, indium loss, thermal expansion, partial relaxation and segregation from rough material parameters.

## Numerical verification

```python
"""Indium rate conversion in molecular-beam epitaxy on (001) zincblende.

Result under test: a beam that grows relaxed InAs at rate_inas (monolayers/s)
supplies rate_gaas = rate_inas * (a_gaas / a_inas)**2 in GaAs site units.
a_gaas, a_inas : cubic lattice constants (nm)
One monolayer  : one (001) plane of cation sites with its arsenic plane.
Assumed        : same beam, all indium sticks, arsenic in excess.
Lattice sums use a Gaussian window, which gives the mean density of a
periodic lattice with an error far below the tolerances used here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------------------------------------------------------------- inputs
a_gaas, a_inas = 0.5653, 0.6058        # nm, room temperature
rate_inas = 0.50                       # ML/s, calibrated on relaxed InAs
rate_ga = 1.50                         # ML/s, calibrated on GaAs
t_calibration, t_growth = 450.0, 500.0  # deg C
t_room = 20.0                          # deg C
expansion_gaas, expansion_inas = 6e-6, 5e-6   # 1/K, rough
p_ref, t_ref, heat_evap = 1e-8, 760.0, 2.4    # Torr, K, eV: liquid In, rough
t_cell = 800.0                         # deg C, rough
mass_in = 114.8 * const.atomic_mass    # kg
relaxation = 0.95                      # partly relaxed calibration layer
segregation = 0.80                     # fraction moving up per layer, rough


# ------------------------------------------------- explicit lattice counts
def cation_positions(a, c, cells=20):
    """Cations of a zincblende crystal with cell edges a, a, c."""
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    n = np.arange(-cells, cells + 1)
    grid = np.stack(np.meshgrid(n, n, n, indexing="ij"), -1).reshape(-1, 1, 3)
    return (grid + basis).reshape(-1, 3) * np.array([a, a, c])


def counted_density(points, width=1.0):
    """Points per area or volume, seen through a Gaussian window (nm)."""
    dim = points.shape[1]
    centre = np.array([0.137, 0.071, 0.219])[:dim]
    r2 = ((points - centre)**2).sum(axis=1)
    norm = (2 * np.pi * width**2)**(dim / 2)
    return np.exp(-r2 / (2 * width**2)).sum() / norm


def counted_layer(a):
    """Cations per area in one (001) plane, and the plane spacing."""
    points = cation_positions(a, a)
    heights = np.unique(np.round(points[:, 2], 9))
    plane = points[np.abs(points[:, 2]) < 1e-9][:, :2]
    return counted_density(plane), np.diff(heights).mean()


sites_gaas, sites_inas = 2 / a_gaas**2, 2 / a_inas**2
for a, formula in ((a_gaas, sites_gaas), (a_inas, sites_inas)):
    density, spacing = counted_layer(a)
    assert abs(density / formula - 1) < 1e-9
    assert abs(spacing / (a / 2) - 1) < 1e-6

# ------------------------------------------------------ flux and conversion
flux_in = rate_inas * sites_inas       # atoms per nm^2 per s
thickness_rate = rate_inas * a_inas / 2
flux_counted = thickness_rate * counted_density(
    cation_positions(a_inas, a_inas))
assert abs(flux_counted / flux_in - 1) < 1e-9

factor = (a_gaas / a_inas)**2
rate_gaas = rate_inas * factor
assert abs(flux_counted / counted_layer(a_gaas)[0] / rate_gaas - 1) < 1e-9
assert abs(rate_gaas - 0.435) < 0.001

# The height of a strained cell must not matter for the rate in layers.
for c in (0.60, 0.65, 0.70):
    per_volume = counted_density(cation_positions(a_gaas, c))
    layers_per_second = flux_counted / per_volume / (c / 2)
    assert abs(layers_per_second / rate_gaas - 1) < 1e-9

wrong_rate = thickness_rate / (a_gaas / 2)
assert wrong_rate > rate_inas > rate_gaas

# -------------------------------------------------------- alloy composition
x_true = rate_gaas / (rate_gaas + rate_ga)
x_naive = rate_inas / (rate_inas + rate_ga)
flux_ga_counted = rate_ga * counted_layer(a_gaas)[0]
assert abs(flux_counted / (flux_counted + flux_ga_counted) - x_true) < 1e-9


# -------------------------------------------------------- neglected effects
def indium_pressure(kelvin):
    """Vapour pressure of liquid indium in Torr (rough line)."""
    slope = heat_evap * const.e / const.k
    return p_ref * np.exp(-slope * (1 / kelvin - 1 / t_ref))


def effusion_flux(p_torr, kelvin):
    """Atoms per nm^2 per s through a plane in a gas at pressure p."""
    p = p_torr * const.torr
    return p / np.sqrt(2 * np.pi * mass_in * const.k * kelvin) * 1e-18


k_growth = t_growth + const.zero_Celsius
k_calib = t_calibration + const.zero_Celsius
k_cell = t_cell + const.zero_Celsius

# Effusion formula against the integral over the Maxwell distribution.
p_growth = indium_pressure(k_growth)
speed = np.sqrt(const.k * k_growth / mass_in)
mean_forward = speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
gas_density = p_growth * const.torr / (const.k * k_growth)
assert abs(gas_density * mean_forward * 1e-18
           / effusion_flux(p_growth, k_growth) - 1) < 1e-8

loss_growth = effusion_flux(p_growth, k_growth) / flux_in
loss_calib = effusion_flux(indium_pressure(k_calib), k_calib) / flux_in
drift = (effusion_flux(indium_pressure(k_cell + 1), k_cell + 1)
         / effusion_flux(indium_pressure(k_cell), k_cell) - 1)

stretch_gaas = expansion_gaas * (t_growth - t_room)
stretch_inas = expansion_inas * (t_calibration - t_room)
hot_factor = (a_gaas * (1 + stretch_gaas)
              / (a_inas * (1 + stretch_inas)))**2
hot_change = hot_factor / factor - 1
# Tolerance: terms of second order in the expansions.
assert abs(hot_change - 2 * (stretch_gaas - stretch_inas)) < 1e-5

a_partial = a_inas - (1 - relaxation) * (a_inas - a_gaas)
rate_partial = rate_inas * (a_gaas / a_partial)**2

# Segregation: follow the floating indium layer by layer.
floating, layers = 0.0, []
for n in range(1, 61):
    available = floating + x_true
    layers.append((1 - segregation) * available)
    floating = segregation * available
    assert abs(layers[-1] - x_true * (1 - segregation**n)) < 1e-12
    # every indium atom supplied is either buried or floating
    assert abs(sum(layers) + floating - n * x_true) < 1e-10
layers = np.array(layers)
layers_to_95 = int(np.argmax(layers >= 0.95 * x_true)) + 1

# ------------------------------------------------------------------ output
print(f"GaAs lattice constant (input): {a_gaas:.4f} nm")
print(f"InAs lattice constant (input): {a_inas:.4f} nm")
print(f"In rate on relaxed InAs (input): {rate_inas:.2f} ML/s")
print(f"Ga rate on GaAs (input): {rate_ga:.2f} ML/s")
print(f"GaAs(001) site density: {sites_gaas:.4f} nm^-2")
print(f"InAs(001) site density: {sites_inas:.4f} nm^-2")
print(f"In flux: {flux_in:.4f} nm^-2 s^-1")
print(f"In flux, converted unit: {flux_in * 1e14:.3e} cm^-2 s^-1")
print(f"Lattice-constant ratio GaAs/InAs: {a_gaas / a_inas:.5f}")
print(f"Conversion factor (ratio squared): {factor:.4f}")
print(f"In rate in GaAs site units: {rate_gaas:.4f} ML/s")
print(f"InAs thickness rate: {thickness_rate:.5f} nm/s")
print(f"GaAs layer thickness: {a_gaas / 2:.5f} nm")
print(f"Wrong rate from thickness: {wrong_rate:.4f} ML/s")
print(f"In fraction x, converted: {x_true:.4f}")
print(f"In fraction x, unconverted: {x_naive:.4f}")
print(f"Total growth rate on GaAs: {rate_gaas + rate_ga:.4f} ML/s")
print(f"Calibration temperature (input): {t_calibration:.0f} deg C")
print(f"Growth temperature (input): {t_growth:.0f} deg C")
print(f"Room temperature (input): {t_room:.0f} deg C")
print(f"In cell temperature (rough input): {t_cell:.0f} deg C")
print(f"In heat of evaporation (rough input): {heat_evap:.1f} eV")
print(f"In reference pressure (rough input): {p_ref:.0e} Torr")
print(f"  at reference temperature: {t_ref:.0f} K")
print(f"Flux change per kelvin of cell: {100 * drift:.2f} %")
print(f"Liquid In pressure at growth: {p_growth:.2e} Torr")
print(f"In loss ceiling at growth: {100 * loss_growth:.2f} %")
print(f"In loss ceiling at calibration: {100 * loss_calib:.2f} %")
print(f"GaAs expansion (rough input): {expansion_gaas:.0e} 1/K")
print(f"InAs expansion (rough input): {expansion_inas:.0e} 1/K")
print(f"GaAs linear expansion at growth: {100 * stretch_gaas:.3f} %")
print(f"InAs linear expansion at calib.: {100 * stretch_inas:.3f} %")
print(f"Rate change by expansion: {100 * hot_change:.3f} %")
print(f"In rate with hot lattices: {rate_inas * hot_factor:.4f} ML/s")
print(f"Partial relaxation (input): {100 * relaxation:.0f} %")
print(f"In-plane constant, partly relaxed: {a_partial:.5f} nm")
print(f"In rate, partly relaxed calib.: {rate_partial:.4f} ML/s")
print(f"  change: {100 * (rate_partial / rate_gaas - 1):.2f} %")
print(f"Segregated fraction S (rough input): {segregation:.2f}")
print(f"In fraction in layer 1: {layers[0]:.4f}")
print(f"In fraction in layer 10: {layers[9]:.4f}")
print(f"Layers to reach 95 % of x: {layers_to_95}")
print(f"Floating In in steady state: {floating:.3f} ML")
print("success")
```

Printed output:

```
GaAs lattice constant (input): 0.5653 nm
InAs lattice constant (input): 0.6058 nm
In rate on relaxed InAs (input): 0.50 ML/s
Ga rate on GaAs (input): 1.50 ML/s
GaAs(001) site density: 6.2585 nm^-2
InAs(001) site density: 5.4497 nm^-2
In flux: 2.7248 nm^-2 s^-1
In flux, converted unit: 2.725e+14 cm^-2 s^-1
Lattice-constant ratio GaAs/InAs: 0.93315
Conversion factor (ratio squared): 0.8708
In rate in GaAs site units: 0.4354 ML/s
InAs thickness rate: 0.15145 nm/s
GaAs layer thickness: 0.28265 nm
Wrong rate from thickness: 0.5358 ML/s
In fraction x, converted: 0.2250
In fraction x, unconverted: 0.2500
Total growth rate on GaAs: 1.9354 ML/s
Calibration temperature (input): 450 deg C
Growth temperature (input): 500 deg C
Room temperature (input): 20 deg C
In cell temperature (rough input): 800 deg C
In heat of evaporation (rough input): 2.4 eV
In reference pressure (rough input): 1e-08 Torr
  at reference temperature: 760 K
Flux change per kelvin of cell: 2.40 %
Liquid In pressure at growth: 1.87e-08 Torr
In loss ceiling at growth: 0.81 %
In loss ceiling at calibration: 0.07 %
GaAs expansion (rough input): 6e-06 1/K
InAs expansion (rough input): 5e-06 1/K
GaAs linear expansion at growth: 0.288 %
InAs linear expansion at calib.: 0.215 %
Rate change by expansion: 0.146 %
In rate with hot lattices: 0.4360 ML/s
Partial relaxation (input): 95 %
In-plane constant, partly relaxed: 0.60377 nm
In rate, partly relaxed calib.: 0.4383 ML/s
  change: 0.67 %
Segregated fraction S (rough input): 0.80
In fraction in layer 1: 0.0450
In fraction in layer 10: 0.2008
Layers to reach 95 % of x: 14
Floating In in steady state: 0.900 ML
success
```
